# Estimating where small-polaron hopping becomes adiabatic: verification in Python

```python
"""Holstein's adiabaticity criterion for small-polaron hopping.
Result under test: the crossover coupling is
    J_H = (2 kT Ea / pi)**(1/4) * (hw / pi)**(1/2).
Ea: diabatic crossing barrier (eV); hw: phonon quantum (eV); kT: thermal
energy (eV); J: transfer integral, half the minimum level splitting (eV).
Wells are at y = -1 and y = +1, with energies Ea*(y+1)^2 and Ea*(y-1)^2.
u is speed divided by the one-dimensional thermal rms speed.
At J_H the flux-averaged Landau-Zener exponent should be 1/sqrt(2).
J_H and the mean hop probabilities describe a classical lattice; the hop
probabilities also treat successive passages as independent.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

KB = const.k / const.e
HBAR = const.hbar / const.e
Ea, hw, T = 0.25, 0.060, 300.0
kT = KB * T


def holstein_coupling(barrier, quantum, thermal):
    return (2 * thermal * barrier / np.pi) ** 0.25 * np.sqrt(quantum / np.pi)


def sweep(barrier, quantum, thermal, u=1.0):
    """hbar times the rate of change of the diabatic gap, in eV^2."""
    return 2 * quantum * np.sqrt(2 * barrier * thermal) * u


def flux_average(function):
    return quad(lambda u: u * np.exp(-u * u / 2) * function(u),
                0, 12, epsabs=1e-12, epsrel=1e-9, limit=300)[0]


def hop_probability(J):
    exponent = 2 * np.pi * J**2 / sweep(Ea, hw, kT)

    def one_speed(u):
        p = -np.expm1(-exponent / u)
        return 2 * p / (1 + p)
    return flux_average(one_speed)


def weak_rate(J, barrier, thermal):
    return (J**2 / HBAR * np.sqrt(np.pi / (4 * barrier * thermal))
            * np.exp(-barrier / thermal))


def franck_condon_rate(J, barrier, quantum, thermal, levels):
    """Golden rule from explicit overlaps of displaced oscillator states.
    The energy-conserving line is spread over one phonon quantum."""
    S = 4 * barrier / quantum
    q = np.exp(-quantum / thermal)
    previous, current, total = 0.0, np.exp(-S / 2), 0.0
    for n in range(levels):
        total += (1 - q) * q**n * current**2
        previous, current = current, (
            (2 * n + 1 - S) * current - n * previous) / (n + 1)
    return 2 * np.pi * J**2 * total / (HBAR * quantum)


JH = holstein_coupling(Ea, hw, kT)

# Gap sweep rate, from finite-difference motion through the crossing.
omega = hw / HBAR
mass_y = 2 * Ea / omega**2
speed_y = np.sqrt(kT / mass_y)
dt = 1e-18


def diabatic_gap(y):
    return Ea * (y + 1)**2 - Ea * (y - 1)**2


gap_rate = (diabatic_gap(speed_y * dt) - diabatic_gap(-speed_y * dt)) / (2 * dt)
assert abs(HBAR * gap_rate / sweep(Ea, hw, kT) - 1) < 1e-6

# Landau-Zener probability, from the time-dependent Schrodinger equation.
lz_error = 0.0
for u in (0.6, 1.25, 2.0):
    a = sweep(Ea, hw, kT, u)
    end = 30 * JH / a

    def hamiltonian(t):
        return np.array([[a * t / 2, JH], [JH, -a * t / 2]])

    start = np.linalg.eigh(hamiltonian(-end))[1][:, 0].astype(complex)
    solution = solve_ivp(lambda t, c: -1j * (hamiltonian(t) @ c),
                         (-end, end), start, method="DOP853",
                         rtol=1e-8, atol=1e-10)
    lower = np.linalg.eigh(hamiltonian(end))[1][:, 0]
    p_numeric = abs(np.vdot(lower, solution.y[:, -1]))**2
    p_formula = 1 - np.exp(-2 * np.pi * JH**2 / a)
    lz_error = max(lz_error, abs(p_numeric - p_formula))
assert lz_error < 2e-3  # finite sweep length leaves a small residual

# Repeated passages, from the linear equations of the absorbing process.
for p in (0.05, 0.4, 0.9):
    # Unknowns: product probability from upper level moving left, right.
    left, right = np.linalg.solve([[1, -p], [-p, 1]], [0, 1 - p])
    assert abs(p + (1 - p) * left - 2 * p / (1 + p)) < 1e-12

# Flux-averaged exponent at the Holstein coupling, by quadrature.
mean_exponent = flux_average(
    lambda u: 2 * np.pi * JH**2 / sweep(Ea, hw, kT, u))
g_formula = np.pi**1.5 * JH**2 / (2 * hw * np.sqrt(Ea * kT))
assert abs(mean_exponent - g_formula) < 1e-6
assert abs(mean_exponent - 1 / np.sqrt(2)) < 1e-6

# Weak-coupling rate and criterion, from overlaps in the classical limit.
soft = 0.005
J_soft = holstein_coupling(Ea, soft, kT)
fc_soft = franck_condon_rate(J_soft, Ea, soft, kT, 900)
fc_ratio = fc_soft / weak_rate(J_soft, Ea, kT)
ceiling_soft = soft / (2 * np.pi * HBAR) * np.exp(-Ea / kT)
assert abs(fc_ratio - 1) < 0.02  # remaining quantum correction is below 2%
assert abs(fc_soft / ceiling_soft / np.sqrt(2) - 1) < 0.02

# Averaged hop probability must reproduce the weak-coupling rate.
ceiling = hw / (2 * np.pi * HBAR) * np.exp(-Ea / kT)
J_small = 0.0005
assert abs(ceiling * hop_probability(J_small)
           / weak_rate(J_small, Ea, kT) - 1) < 0.01
J_90 = brentq(lambda J: hop_probability(J) - 0.9, 0.001, 0.5)
J_rate = brentq(lambda J: weak_rate(J, Ea, kT) / ceiling - 1, 0.001, 0.5)
J_unit = brentq(lambda J: flux_average(
    lambda u: 2 * np.pi * J**2 / sweep(Ea, hw, kT, u)) - 1, 0.001, 0.5)
assert abs(J_rate / JH - 2**-0.25) < 1e-6
assert abs(J_unit / JH - 2**0.25) < 1e-6


# Adiabatic barrier and its curvature, from the lower electronic eigenvalue.
def lower_surface(y):
    h = np.array([[Ea * (y + 1)**2, -JH], [-JH, Ea * (y - 1)**2]])
    return np.linalg.eigvalsh(h)[0]


well = minimize_scalar(lower_surface, bounds=(-1.5, -0.5), method="bounded",
                       options={"xatol": 1e-9})
barrier_numeric = lower_surface(0.0) - well.fun


def lowered_barrier(W, J):
    return W - J + J**2 / (4 * W)


assert abs(barrier_numeric - lowered_barrier(Ea, JH)) < 1e-8
step = 1e-4
curvature = (lower_surface(step) - 2 * lower_surface(0.0)
             + lower_surface(-step)) / step**2
frequency_ratio = np.sqrt(-curvature / (2 * Ea))
assert abs(frequency_ratio / np.sqrt(2 * Ea / JH - 1) - 1) < 1e-4
T_tunnel = hw * frequency_ratio / (2 * np.pi * KB)

W_self = brentq(lambda W: lowered_barrier(
    W, holstein_coupling(W, hw, kT)) - 0.25, 0.2, 0.5)
J_self = holstein_coupling(W_self, hw, kT)

# Site-energy difference, with the crossing found from the two parabolas.
site_difference = 0.10


def uphill_barrier(W):
    return W + site_difference / 2 + site_difference**2 / (16 * W)


crossing = brentq(lambda y: Ea * (y + 1)**2 - Ea * (y - 1)**2
                  - site_difference, -1, 1)
assert abs(Ea * (crossing + 1)**2 - uphill_barrier(Ea)) < 1e-10
W_disorder = brentq(lambda W: uphill_barrier(W) - 0.25, 0.1, 0.25)
J_disorder = holstein_coupling(W_disorder, hw, kT)

# Quantum oscillator energy, from its thermal level sum.
n = np.arange(400)
weights = np.exp(-n * hw / kT)
kT_quantum = np.sum(weights * (n + 0.5) * hw) / np.sum(weights)
assert abs(kT_quantum - hw / 2 / np.tanh(hw / (2 * kT))) < 1e-12
J_quantum = holstein_coupling(Ea, hw, kT_quantum)
fc_actual = franck_condon_rate(JH, Ea, hw, kT, 250)
tunnelling_factor = fc_actual / weak_rate(JH, Ea, kT)

# Diabatic overshoot at the flux-averaged kinetic energy.
mean_kinetic = flux_average(lambda u: kT * u * u / 2)
assert abs(mean_kinetic / kT - 1) < 1e-6
turning = brentq(lambda y: Ea * (y + 1)**2 - Ea - mean_kinetic, 0, 1)
turning_gap = diabatic_gap(turning)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Diabatic barrier Ea", Ea, "eV")
show("Phonon quantum", 1000 * hw, "meV")
show("Temperature", T, "K")
show("Thermal energy kT", 1000 * kT, "meV")
show("Factor (2 kT Ea/pi)^(1/4)", (2 * kT * Ea / np.pi)**0.25, "eV^(1/2)")
show("Factor (hw/pi)^(1/2)", np.sqrt(hw / np.pi), "eV^(1/2)")
show("Holstein coupling J_H", 1000 * JH, "meV")
show("J_H at 400 K", 1000 * holstein_coupling(Ea, hw, KB * 400), "meV")
show("Mean Landau-Zener exponent at J_H", mean_exponent)
show("Weak rate / attempt-limited rate at J_H",
     weak_rate(JH, Ea, kT) / ceiling)
show("Coupling where that rate ratio is 1", 1000 * J_rate, "meV")
show("Coupling where mean exponent is 1", 1000 * J_unit, "meV")
for J in (0.010, 0.020, JH, 0.050, 0.100):
    show(f"Mean hop probability at J = {1000 * J:.1f} meV",
         hop_probability(J), digits=3)
show("Coupling for hop probability 0.9", 1000 * J_90, "meV")
show("Largest Landau-Zener test error", lz_error, digits=2)
show("Overlap-sum / classical rate, 5 meV phonon", fc_ratio)
show("Adiabatic barrier at J_H", barrier_numeric, "eV")
show("Boltzmann gain from barrier lowering",
     np.exp((Ea - barrier_numeric) / kT), digits=3)
show("Ea if 0.25 eV is the lowered barrier", W_self, "eV")
show("J_H for that Ea", 1000 * J_self, "meV")
show("Illustrative site-energy difference", site_difference, "eV")
show("Ea if uphill barrier is 0.25 eV", W_disorder, "eV")
show("J_H with that site difference", 1000 * J_disorder, "meV")
show("Phonon quantum / (2 kT)", hw / (2 * kT))
show("Quantum / classical weak-coupling rate", tunnelling_factor, digits=3)
show("Mean quantum oscillator energy", 1000 * kT_quantum, "meV")
show("Classical formula with that energy as kT", 1000 * J_quantum, "meV")
show("Barrier frequency / phonon frequency at J_H", frequency_ratio)
show("Tunnelling crossover temperature at J_H", T_tunnel, "K")
show("Gap at diabatic turning point", 1000 * turning_gap, "meV")
show("Minimum adiabatic splitting 2 J_H", 2000 * JH, "meV")
print("OK")
```

Output:

```
Diabatic barrier Ea: 0.25 eV
Phonon quantum: 60 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Factor (2 kT Ea/pi)^(1/4): 0.2533 eV^(1/2)
Factor (hw/pi)^(1/2): 0.1382 eV^(1/2)
Holstein coupling J_H: 35 meV
J_H at 400 K: 37.61 meV
Mean Landau-Zener exponent at J_H: 0.7071
Weak rate / attempt-limited rate at J_H: 1.414
Coupling where that rate ratio is 1: 29.43 meV
Coupling where mean exponent is 1: 41.62 meV
Mean hop probability at J = 10.0 meV: 0.0974
Mean hop probability at J = 20.0 meV: 0.295
Mean hop probability at J = 35.0 meV: 0.577
Mean hop probability at J = 50.0 meV: 0.769
Mean hop probability at J = 100.0 meV: 0.978
Coupling for hop probability 0.9: 68.98 meV
Largest Landau-Zener test error: 0.0011
Overlap-sum / classical rate, 5 meV phonon: 1.008
Adiabatic barrier at J_H: 0.2162 eV
Boltzmann gain from barrier lowering: 3.69
Ea if 0.25 eV is the lowered barrier: 0.285 eV
J_H for that Ea: 36.17 meV
Illustrative site-energy difference: 0.1 eV
Ea if uphill barrier is 0.25 eV: 0.1968 eV
J_H with that site difference: 32.97 meV
Phonon quantum / (2 kT): 1.16
Quantum / classical weak-coupling rate: 2.93
Mean quantum oscillator energy: 36.53 meV
Classical formula with that energy as kT: 38.16 meV
Barrier frequency / phonon frequency at J_H: 3.645
Tunnelling crossover temperature at J_H: 403.9 K
Gap at diabatic turning point: 50.43 meV
Minimum adiabatic splitting 2 J_H: 70 meV
OK
```
